# Wire width for least RC at fixed pitch and thickness: a program that tests the result

```python
"""Width of a wire that minimizes its RC product at fixed pitch.

Result under test: with R = rho/(W T) and
C = 2 eps [T/(P-W) + W/H] per unit length, the product R C is least at
W = P/2 for every H, with value 2 rho eps [4/P^2 + 1/(T H)].
W width, P pitch, T thickness, H distance to each of two ground planes,
rho resistivity, eps permittivity. Cross-section lengths are in nm,
line length and skin depth in m;
R is in ohm/m, C in F/m and R C in s/m^2 inside the program.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, mu_0
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

NM = 1e-9
PITCH, THICK, GROUND = 80.0, 80.0, 80.0
K_REL = 2.7            # rough low-k relative permittivity
RHO = 1.7e-8           # rough bulk copper resistivity, ohm m
EPS = K_REL * epsilon_0
TO_PS_MM2 = 1e6        # s/m^2 to ps/mm^2
HALF = PITCH / 2


def resistance(width):
    return RHO / (width * NM * THICK * NM)


def plate_parts(width, ground=GROUND):
    """Sidewall and ground capacitance from facing area over distance."""
    side = 2 * EPS * THICK / (PITCH - width)
    plane = 2 * EPS * width / ground
    return side, plane


def plate_rc(width, ground=GROUND):
    return resistance(width) * sum(plate_parts(width, ground))


def best_width(function, low=1.0, high=PITCH - 1.0):
    found = minimize_scalar(function, bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    assert found.success
    assert low + 0.01 < found.x < high - 0.01
    return found.x


def closed_minimum(ground):
    return 2 * RHO * EPS * (4 / PITCH**2 + 1 / (THICK * ground)) / NM**2


# Numerical minimum of the product against the closed result.
grounds = [20.0, 40.0, 80.0, 160.0]
ideal_optima = []
for ground in grounds:
    w_best = best_width(lambda w: plate_rc(w, ground))
    ideal_optima.append(w_best)
    assert abs(w_best - HALF) < 1e-4
    assert np.isclose(plate_rc(w_best, ground), closed_minimum(ground),
                      rtol=1e-10)

# Symbolic check that the stationary point is unique and a minimum.
w, p, t, h, r, e = sp.symbols("w p t h r e", positive=True)
product = r / (w * t) * 2 * e * (t / (p - w) + w / h)
roots = sp.solve(sp.numer(sp.together(sp.diff(product, w))), w)
assert len(roots) == 1 and sp.simplify(roots[0] - p / 2) == 0
curvature = sp.simplify(sp.diff(product, w, 2).subs(w, p / 2))
assert curvature.is_positive

# Relative cost of a wrong width.
side_half, plane_half = plate_parts(HALF)
side_share = (4 / PITCH**2) / (4 / PITCH**2 + 1 / (THICK * GROUND))
assert np.isclose(side_share, side_half / (side_half + plane_half))
for width in (15.0, 30.0, 55.0, 70.0):
    delta = (2 * width - PITCH) / PITCH
    predicted = 1 + side_share * delta**2 / (1 - delta**2)
    assert np.isclose(plate_rc(width) / plate_rc(HALF), predicted,
                      rtol=1e-10)


# Switching neighbours, two dielectrics and unequal plane distances.
def general_rc(width, switching):
    side = switching * 2 * 2.5 * epsilon_0 * THICK / (PITCH - width)
    planes = 3.9 * epsilon_0 * width * (1 / 50.0 + 1 / 130.0)
    return resistance(width) * (side + planes)


for switching in (0.5, 1.0, 2.0):
    w_general = best_width(lambda w: general_rc(w, switching))
    assert abs(w_general - HALF) < 1e-4
flat = np.array([general_rc(v, 0.0) for v in (10.0, 40.0, 70.0)])
assert np.ptp(flat) / flat.mean() < 1e-12


def field_capacitance(width, pitch, thick, ground, step):
    """C/eps of one wire, all other conductors grounded (Laplace equation).

    One quarter of the cross-section is solved on a square mesh; the
    field energy gives the capacitance, including all fringing.
    """
    nx = round(3 * pitch / step) + 1
    ny = round((thick / 2 + ground) / step) + 1
    x, y = np.meshgrid(step * np.arange(nx), step * np.arange(ny),
                       indexing="ij")
    offset = np.abs(x - pitch * np.round(x / pitch))
    metal = (offset <= width / 2 + 1e-9) & (y <= thick / 2 + 1e-9)
    fixed = metal.copy()
    fixed[:, -1] = True
    potential = (metal & (x <= width / 2 + 1e-9)).astype(float).ravel()
    index = np.arange(nx * ny).reshape(nx, ny)
    weight_x = np.ones((nx - 1, ny))
    weight_x[:, [0, -1]] = 0.5
    weight_y = np.ones((nx, ny - 1))
    weight_y[[0, -1], :] = 0.5
    start = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    end = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    weight = np.concatenate([weight_x.ravel(), weight_y.ravel()])
    links = np.arange(len(start))
    signs = np.concatenate([-np.ones(len(start)), np.ones(len(start))])
    difference = coo_matrix(
        (signs, (np.concatenate([links, links]),
                 np.concatenate([start, end]))),
        shape=(len(start), nx * ny)).tocsr()
    laplacian = (difference.T @ diags(weight) @ difference).tocsr()
    free = np.flatnonzero(~fixed.ravel())
    source = -(laplacian @ potential)[free]
    matrix = laplacian[free][:, free].tocsc()
    potential[free] = spsolve(matrix, source,
                              permc_spec="MMD_AT_PLUS_A")
    return 4 * potential @ (laplacian @ potential)


# Facing-area terms: growth of the field capacitance with each area.
space_t, ground_t = 20.0, 28.0
base = field_capacitance(80, 80 + space_t, 80, ground_t, 2)
wider = field_capacitance(88, 88 + space_t, 80, ground_t, 2)
taller = field_capacitance(80, 80 + space_t, 88, ground_t, 2)
slope_w, slope_t = (wider - base) / 8, (taller - base) / 8
assert np.isclose(slope_w, 2 / ground_t, rtol=0.005)
assert np.isclose(slope_t, 2 / space_t, rtol=0.005)

# Optimum with fringing for three plane distances.
widths = np.arange(28.0, 69.0, 4.0)
field_curves, field_optima = {}, {}
for ground in (40.0, 80.0, 160.0):
    values = [field_capacitance(v, PITCH, THICK, ground, 2)
              for v in widths]
    curve = CubicSpline(widths, values)
    field_curves[ground] = curve
    field_optima[ground] = best_width(lambda w: curve(w) / w, 28, 68)
    assert field_optima[ground] > HALF
fine = CubicSpline(widths, [field_capacitance(v, PITCH, THICK, GROUND, 1)
                            for v in widths])
fine_optimum = best_width(lambda w: fine(w) / w, 28, 68)
# Sharp corners make the mesh error fall slowly, hence these tolerances.
assert abs(fine_optimum - field_optima[GROUND]) < 1.0
assert abs(fine(HALF) / field_curves[GROUND](HALF) - 1) < 0.02
fringe_loss = (fine(HALF) / HALF) / (fine(fine_optimum) / fine_optimum) - 1

# Rough estimate of scattering and liner in a narrow copper wire.
MEAN_PATH, REFLECT, LINER = 40.0, 0.3, 2.0
TEMP_COEFF, TEMP_RISE = 0.004, 80.0


def narrow_resistivity(core_w, core_t, heat=1.0):
    path = MEAN_PATH / heat
    surface = 0.375 * path * (1 / core_w + 1 / core_t)
    a = path / core_w * REFLECT / (1 - REFLECT)
    grain = 1 / (1 - 1.5 * a + 3 * a**2 - 3 * a**3 * np.log(1 + 1 / a))
    return RHO * heat * (surface + grain)


def narrow_resistance(width, heat=1.0):
    core_w, core_t = width - 2 * LINER, THICK - LINER
    rho = narrow_resistivity(core_w, core_t, heat)
    return rho / (core_w * core_t * NM**2)


narrow_optima = [best_width(lambda w: narrow_resistance(w)
                            * sum(plate_parts(w, g)), 10, 78)
                 for g in grounds]
assert min(narrow_optima) > HALF
assert np.all(np.diff(narrow_optima) < 0)
both = best_width(lambda w: narrow_resistance(w) * fine(w), 28, 68)
heat = 1 + TEMP_COEFF * TEMP_RISE
both_hot = best_width(lambda w: narrow_resistance(w, heat) * fine(w), 28, 68)
both_loss = (narrow_resistance(HALF) * fine(HALF)
             / (narrow_resistance(both) * fine(both)) - 1)

# Delay with a driver: first moment, checked by a discrete ladder.
DRIVER = 1000.0


def delay_parts(width, length):
    cap = sum(plate_parts(width))
    return (DRIVER * cap * length,
            0.5 * resistance(width) * cap * length**2)


length = 100e-6
sections = 400
r_cell = resistance(HALF) * length / sections
c_cell = sum(plate_parts(HALF)) * length / sections
g = 1 / r_cell
ladder = (np.diag(np.full(sections, 2 * g))
          - np.diag(np.full(sections - 1, g), 1)
          - np.diag(np.full(sections - 1, g), -1))
ladder[0, 0] = g + 1 / (DRIVER + r_cell)
ladder[-1, -1] = g
moment = np.linalg.solve(ladder, np.full(sections, c_cell))[-1]
assert np.isclose(moment, sum(delay_parts(HALF, length)), rtol=0.002)
driver_optima = [best_width(lambda w: sum(delay_parts(w, s)))
                 for s in (100e-6, 1000e-6)]
assert driver_optima[0] < driver_optima[1] < HALF

# External inductance (surface currents), skin depth and mean field.
omega = 2 * np.pi * 10e9
inductance = mu_0 / fine(HALF)
reactance_ratio = omega * inductance / resistance(HALF)
skin_depth = np.sqrt(2 * RHO / (omega * mu_0))
VOLTAGE = 0.7
mean_field = VOLTAGE / (HALF * NM) / 1e8
assert reactance_ratio < 0.1 and skin_depth > 5 * THICK * NM

print(f"pitch, thickness, plane distance: {PITCH:.0f}, {THICK:.0f}, "
      f"{GROUND:.0f} nm")
print(f"relative permittivity: {K_REL:.1f}")
print(f"bulk resistivity: {RHO*1e8:.2f} uohm cm")
print("ideal model: W (nm), R (ohm/um), C (fF/um), RC (ps/mm^2)")
for v in (20.0, 30.0, 40.0, 50.0, 60.0):
    print(f"  {v:.0f}  {resistance(v)*1e-6:.3f}  "
          f"{sum(plate_parts(v))*1e9:.4f}  {plate_rc(v)*TO_PS_MM2:.1f}")
print(f"sidewall C at half pitch: {side_half*1e9:.4f} fF/um")
print(f"ground C at half pitch: {plane_half*1e9:.4f} fF/um")
print(f"sidewall share at half pitch: {side_share:.3f}")
print("ideal model: H (nm), best W (nm), least RC (ps/mm^2)")
for ground, v in zip(grounds, ideal_optima):
    print(f"  {ground:.0f}  {v:.3f}  {plate_rc(v, ground)*TO_PS_MM2:.1f}")
print(f"area test, spacing and plane distance: {space_t:.0f}, "
      f"{ground_t:.0f} nm")
print(f"dC/dW over eps, field and plates: {slope_w:.5f}, "
      f"{2/ground_t:.5f} 1/nm")
print(f"dC/dT over eps, field and plates: {slope_t:.5f}, "
      f"{2/space_t:.5f} 1/nm")
print("with fringing, 2 nm mesh: H (nm), best W (nm)")
for ground, v in field_optima.items():
    print(f"  {ground:.0f}  {v:.1f}")
print(f"with fringing, 1 nm mesh, H = 80 nm: best W {fine_optimum:.1f} nm")
print(f"C with fringing at half pitch: {fine(HALF)*EPS*1e9:.4f} fF/um")
print(f"RC excess of half pitch, fringing only: {100*fringe_loss:.2f} %")
print(f"mean free path, liner: {MEAN_PATH:.0f}, {LINER:.0f} nm")
print(f"grain-boundary reflection: {REFLECT:.1f}")
rho_half = narrow_resistivity(HALF - 2 * LINER, THICK - LINER)
print(f"narrow-wire resistivity at half pitch: {rho_half*1e8:.2f} uohm cm")
print(f"narrow-wire R at half pitch: {narrow_resistance(HALF)*1e-6:.2f} "
      "ohm/um")
print("scattering and liner, plate C: H (nm), best W (nm)")
for ground, v in zip(grounds, narrow_optima):
    print(f"  {ground:.0f}  {v:.1f}")
print(f"scattering, liner and fringing: best W {both:.1f} nm")
print(f"RC excess of half pitch, all three: {100*both_loss:.1f} %")
print(f"bulk resistivity factor at 100 C: {heat:.2f}")
print(f"all three at 100 C: best W {both_hot:.1f} nm")
drive, wire = delay_parts(HALF, length)
print(f"driver resistance: {DRIVER:.0f} ohm")
print(f"100 um line, driver and wire delay terms: {drive*1e12:.2f}, "
      f"{wire*1e12:.2f} ps")
print(f"length of equal terms: {2*DRIVER/resistance(HALF)*1e6:.0f} um")
print(f"ideal model with driver, best W, 100 um and 1000 um: {driver_optima[0]:.1f}, "
      f"{driver_optima[1]:.1f} nm")
print(f"external inductive reactance over R at 10 GHz: {reactance_ratio:.5f}")
print(f"skin depth at 10 GHz: {skin_depth*1e9:.0f} nm")
print(f"mean field at {VOLTAGE:.1f} V: {mean_field:.3f} MV/cm")
print("all tests passed")
```

It prints:

```
pitch, thickness, plane distance: 80, 80, 80 nm
relative permittivity: 2.7
bulk resistivity: 1.70 uohm cm
ideal model: W (nm), R (ohm/um), C (fF/um), RC (ps/mm^2)
  20  10.625  0.0757  804.3
  30  7.083  0.0944  668.9
  40  5.312  0.1195  635.0
  50  4.250  0.1574  668.9
  60  3.542  0.2271  804.3
sidewall C at half pitch: 0.0956 fF/um
ground C at half pitch: 0.0239 fF/um
sidewall share at half pitch: 0.800
ideal model: H (nm), best W (nm), least RC (ps/mm^2)
  20  40.000  1016.0
  40  40.000  762.0
  80  40.000  635.0
  160  40.000  571.5
area test, spacing and plane distance: 20, 28 nm
dC/dW over eps, field and plates: 0.07143, 0.07143 1/nm
dC/dT over eps, field and plates: 0.10000, 0.10000 1/nm
with fringing, 2 nm mesh: H (nm), best W (nm)
  40  47.1
  80  45.5
  160  44.7
with fringing, 1 nm mesh, H = 80 nm: best W 45.5 nm
C with fringing at half pitch: 0.1705 fF/um
RC excess of half pitch, fringing only: 1.61 %
mean free path, liner: 40, 2 nm
grain-boundary reflection: 0.3
narrow-wire resistivity at half pitch: 3.87 uohm cm
narrow-wire R at half pitch: 13.79 ohm/um
scattering and liner, plate C: H (nm), best W (nm)
  20  53.0
  40  51.1
  80  49.9
  160  49.3
scattering, liner and fringing: best W 53.2 nm
RC excess of half pitch, all three: 15.3 %
bulk resistivity factor at 100 C: 1.32
all three at 100 C: best W 52.6 nm
driver resistance: 1000 ohm
100 um line, driver and wire delay terms: 11.95, 3.18 ps
length of equal terms: 376 um
ideal model with driver, best W, 100 um and 1000 um: 17.3, 33.1 nm
external inductive reactance over R at 10 GHz: 0.00208
skin depth at 10 GHz: 656 nm
mean field at 0.7 V: 0.175 MV/cm
all tests passed
```
